# One changed site energy shifts a level count by at most one: test program

```python
"""
Result under test: for a finite Hermitian matrix H with one orbital per site,
changing one site energy, H' = H + delta |j><j|, changes the number N(E) of
eigenvalues below any energy E by at most one. If E is not a level of H or H',
the count changes exactly when 1 - delta*G_jj(E) < 0, where G(E) = (E - H)^(-1).
Symbols: E energy, delta change of site energy, j changed site,
t hopping energy, S overlap matrix, mu chemical potential.
Lattice energies are in eV, measured from the clean band edge.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)


def count_below(levels, energy):
    return int(np.sum(levels < energy))


def changes_over_all_energies(before, after):
    """Count change in each interval between neighbouring levels, and widths."""
    edges = np.sort(np.concatenate([before, after]))
    widths = np.diff(edges)
    middles = edges[:-1] + widths / 2
    change = np.searchsorted(after, middles) - np.searchsorted(before, middles)
    keep = widths > 1e-10          # skip intervals at the rounding level
    return change[keep], widths[keep]


def green_diagonal(matrix, site, energy):
    unit = np.zeros(len(matrix))
    unit[site] = 1.0
    return np.linalg.solve(energy * np.eye(len(matrix)) - matrix, unit)[site].real


def random_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2


# ---- Random complex matrices: bound, sign, lemma, criterion, extensions ----
seen_site, seen_bonds = set(), set()
trials = 300
for _ in range(trials):
    n = int(rng.integers(3, 12))
    H = random_hermitian(n)
    j = int(rng.integers(n))
    delta = rng.normal() * 5
    E = rng.normal() * 2
    H_new = H.copy()
    H_new[j, j] += delta
    levels, vectors = np.linalg.eigh(H)
    N = count_below(levels, E)
    change = count_below(np.linalg.eigvalsh(H_new), E) - N
    assert change in ((0, 1) if delta < 0 else (0, -1))
    seen_site.add(change)
    crossed = 1 - delta * green_diagonal(H, j, E) < 0
    assert change == (-int(np.sign(delta)) if crossed else 0)
    # the part of the low-energy space that vanishes on site j
    if N >= 2:
        low = vectors[:, :N]
        reduced = low @ null_space(low[j:j + 1, :])
        assert reduced.shape[1] >= N - 1
        form = reduced.conj().T @ H_new @ reduced
        assert np.linalg.eigvalsh(form).max() < E
    # a subspace one dimension larger must contain a state at or above E
    if N < n:
        trial = vectors[:, :N + 1] + 0.05 * rng.normal(size=(n, N + 1))
        q, _ = np.linalg.qr(trial)
        assert np.linalg.eigvalsh(q.conj().T @ H @ q).max() >= E - 1e-10
    # site energy and all bonds of the site changed together
    H_bonds = H_new.copy()
    w = 3 * (rng.normal(size=n) + 1j * rng.normal(size=n))
    w[j] = 0
    H_bonds[j, :] += w
    H_bonds[:, j] += w.conj()
    change_bonds = count_below(np.linalg.eigvalsh(H_bonds), E) - N
    assert abs(change_bonds) <= 1
    seen_bonds.add(change_bonds)
    # non-orthogonal orbitals with a fixed positive overlap matrix
    b = random_hermitian(n)
    S = np.eye(n) + 0.1 * b @ b
    change_S = (count_below(eigh(H_new, S, eigvals_only=True), E)
                - count_below(eigh(H, S, eigvals_only=True), E))
    assert change_S in ((0, 1) if delta < 0 else (0, -1))
assert seen_site == {-1, 0, 1} and seen_bonds == {-1, 0, 1}

# ---- Degenerate ring, with E placed exactly on a double level ----
ring = -(np.roll(np.eye(6), 1, axis=0) + np.roll(np.eye(6), -1, axis=0))
ring_levels = np.linalg.eigvalsh(ring)
assert np.sum(abs(ring_levels + 1) < 1e-9) == 2
for delta in (-3.0, -0.5, 0.5, 3.0):
    ring_new = ring.copy()
    ring_new[0, 0] += delta
    new_levels = np.linalg.eigvalsh(ring_new)
    for edge in (-1 - 1e-9, -1 + 1e-9):     # "below" and "at or below"
        diff = count_below(new_levels, edge) - count_below(ring_levels, edge)
        assert diff in ((0, 1) if delta < 0 else (0, -1))

# ---- Three-site chain, exact arithmetic, energies in units of t ----
chain = sp.Matrix([[0, -1, 0], [-1, 0, -1], [0, -1, 0]])
chain_E, chain_delta = -2, -2
chain_G = (chain_E * sp.eye(3) - chain).inv()[0, 0]
chain_threshold = 1 / chain_G
at_threshold = chain + sp.diag(chain_threshold, 0, 0)
assert (chain_E * sp.eye(3) - at_threshold).det() == 0
chain_num = np.array(chain.tolist(), dtype=float)
chain_new = chain_num + np.diag([chain_delta, 0.0, 0.0])
chain_before = np.linalg.eigvalsh(chain_num)
chain_after = np.linalg.eigvalsh(chain_new)
chain_change = (count_below(chain_after, chain_E)
                - count_below(chain_before, chain_E))
assert chain_change == 1
spin_change = (
    count_below(np.linalg.eigvalsh(np.kron(chain_new, np.eye(2))), chain_E)
    - count_below(np.linalg.eigvalsh(np.kron(chain_num, np.eye(2))), chain_E))
assert spin_change == 2        # two orbitals moved: the bound of one fails

# ---- Disordered cubic cluster, rough amorphous-oxide parameters ----
mass_ratio, spacing_nm, permittivity = 0.35, 0.33, 10.0
side, disorder_eV, delta, E_count = 8, 0.15, -5.0, -0.2
temperature = 300.0
t = const.hbar**2 / (2 * mass_ratio * const.m_e
                     * (spacing_nm * 1e-9)**2) / const.e
n_sites = side**3
index = np.arange(n_sites).reshape(side, side, side)
clean = 6 * t * np.eye(n_sites)
for axis in range(3):
    neighbour = np.roll(index, -1, axis=axis)
    clean[index.ravel(), neighbour.ravel()] -= t
    clean[neighbour.ravel(), index.ravel()] -= t
H = clean + np.diag(rng.normal(0, disorder_eV, n_sites))
j = int(index[4, 4, 4])
H_new = H.copy()
H_new[j, j] += delta
before = np.linalg.eigvalsh(H)
after, after_vectors = np.linalg.eigh(H_new)
assert np.all(after <= before + 1e-10)
assert np.all(before[:-1] <= after[1:] + 1e-10)
change, widths = changes_over_all_energies(before, after)
assert set(change.tolist()) == {0, 1}
changed_width = widths[change == 1].sum()
assert abs(changed_width - abs(delta)) < 1e-6
for E in np.linspace(-1.03, 13.07, 41):
    predicted = int(1 - delta * green_diagonal(H, j, E) < 0)
    assert count_below(after, E) - count_below(before, E) == predicted

# threshold depth for a level below E_count
assert before[0] > E_count
threshold = 1 / green_diagonal(H, j, E_count)
for factor, expected in ((0.998, 0), (1.002, 1)):
    probe = H.copy()
    probe[j, j] += factor * threshold
    assert count_below(np.linalg.eigvalsh(probe), E_count) == expected

# several lowered sites: tail states cannot outnumber them
trap_sites = [int(index[p]) for p in
              ((0, 0, 0), (4, 4, 0), (4, 0, 4), (0, 4, 4))]
tail_counts = {}
for depth in (3.0, 4.7, 8.0):
    many = H.copy()
    many[trap_sites, trap_sites] -= depth
    tail_counts[depth] = count_below(np.linalg.eigvalsh(many), E_count)
    assert tail_counts[depth] <= len(trap_sites)

# ---- Size of neglected effects ----
# Coulomb tail of a singly charged centre, nearest periodic image only
xyz = np.array(np.unravel_index(np.arange(n_sites), (side,) * 3)).T
separation = abs(xyz[:, None, :] - xyz[None, :, :])
separation = np.minimum(separation, side - separation)
distance = np.sqrt((separation**2).sum(axis=2))
coulomb_neighbour = const.e / (4 * np.pi * const.epsilon_0 * permittivity
                               * spacing_nm * 1e-9)
coulomb = np.zeros_like(distance)
coulomb[distance > 0] = coulomb_neighbour / distance[distance > 0]
with_tail = np.linalg.eigvalsh(H_new - np.diag(coulomb[j]))
tail_change, _ = changes_over_all_energies(before, with_tail)
assert tail_change.max() > 1   # every site is touched: no bound of one

# bonds of the changed site weakened by one fifth
weaker = H_new.copy()
others = np.arange(n_sites) != j
weaker[j, others] *= 0.8
weaker[others, j] *= 0.8
weak_levels = np.linalg.eigvalsh(weaker)
weak_change, _ = changes_over_all_energies(before, weak_levels)
assert abs(weak_change).max() <= 1

# repulsion of two electrons in the trap state, intersite part only
trap_density = after_vectors[:, 0]**2
repulsion = trap_density @ coulomb @ trap_density

# thermal count change: sum over levels against average of the count change
kT = const.k * temperature / const.e
mu = E_count
thermal_change = (expit((mu - after) / kT) - expit((mu - before) / kT)).sum()
grid = np.linspace(mu - 30 * kT, mu + 30 * kT, 60001)
fermi = expit((mu - grid) / kT)
step_change = np.searchsorted(after, grid) - np.searchsorted(before, grid)
averaged = (fermi * (1 - fermi) / kT * step_change).sum() * (grid[1] - grid[0])
assert abs(thermal_change - averaged) < 2e-3   # grid error at the steps
assert 0 <= thermal_change <= 1


# finite box: trap level of the clean lattice from the sum over wave vectors
def clean_trap_level(box):
    band = 2 * t * (1 - np.cos(2 * np.pi * np.arange(box) / box))
    energies = (band[:, None, None] + band[None, :, None]
                + band[None, None, :])
    return brentq(lambda E: np.mean(1 / (E - energies)) - 1 / delta,
                  -4.0, -1e-3)


clean_new = clean.copy()
clean_new[j, j] += delta
box_small, box_large = clean_trap_level(side), clean_trap_level(32)
assert abs(np.linalg.eigvalsh(clean_new)[0] - box_small) < 1e-8

# ---- Printed numbers ----
print("random matrices tested:", trials)
print("CHAIN (energies in units of t), end site lowered")
print("  site change:", chain_delta, " counting energy:", chain_E)
print("  levels before:", np.round(chain_before, 4))
print("  levels after: ", np.round(chain_after, 4))
print("  G_11 at counting energy (1/t):", chain_G)
print("  1 - delta*G_11:", 1 - chain_delta * chain_G)
print("  threshold site change:", chain_threshold)
print("  count change:", chain_change, " with spin:", spin_change)
print("CLUSTER inputs")
print(f"  effective mass (electron masses, rough): {mass_ratio}")
print(f"  site spacing (nm, rough): {spacing_nm}")
print(f"  relative permittivity (rough): {permittivity}")
print(f"  hopping t (eV): {t:.4f}")
print(f"  sites: {n_sites}, box edge (nm): {side * spacing_nm:.2f}")
print(f"  site disorder, standard deviation (eV): {disorder_eV}")
print(f"  change of one site energy (eV): {delta}")
print(f"  own disorder energy of that site (eV): {H[j, j] - 6 * t:.4f}")
print(f"  site energy before, after (eV): {H[j, j]:.3f}, {H_new[j, j]:.3f}")
density = 1 / (n_sites * (spacing_nm * 1e-7)**3)
print(f"  density of one site per box (cm^-3): {density:.2e}")
print("CLUSTER results")
print("  lowest 4 levels before (eV):", np.round(before[:4], 4))
print("  lowest 5 levels after (eV): ", np.round(after[:5], 4))
print(f"  highest level before, after (eV): {before[-1]:.3f}, {after[-1]:.3f}")
for E in (E_count, 2.0, 6.0):
    g = green_diagonal(H, j, E)
    print(f"  E = {E} eV: N before {count_below(before, E)}, after "
          f"{count_below(after, E)}, G_jj = {g:.4f} 1/eV, "
          f"1-delta*G_jj = {1 - delta * g:.4f}")
print(f"  threshold site change at {E_count} eV (eV): {threshold:.3f}")
print(f"  largest count change at any energy: {change.max()}")
print(f"  total width where count changes (eV): {changed_width:.6f}")
print(f"  trap-state weight on the changed site: {trap_density[j]:.3f}")
for depth, number in tail_counts.items():
    print(f"  {len(trap_sites)} sites lowered by {depth} eV: "
          f"{number} levels below {E_count} eV")
print("NEGLECTED EFFECTS")
print(f"  Coulomb shift at nearest neighbour (eV): {coulomb_neighbour:.3f}")
print(f"  lowest level with Coulomb tail (eV): {with_tail[0]:.3f}")
print(f"  count change at {E_count} eV with Coulomb tail: "
      f"{count_below(with_tail, E_count) - count_below(before, E_count)}")
print(f"  largest count change with Coulomb tail (mostly its mean shift in this box): {tail_change.max()}")
print(f"  lowest level, site bonds 20% weaker (eV): {weak_levels[0]:.3f}")
print(f"  count change range, weaker bonds: {weak_change.min()} to "
      f"{weak_change.max()}")
print(f"  two-electron repulsion, intersite part (eV): {repulsion:.3f}")
print(f"  kT at {temperature:.0f} K (eV): {kT:.5f}")
print(f"  thermal count change, mu = {mu} eV, no spin: {thermal_change:.4f}")
print(f"  clean trap level, box of 8 and of 32 sites per edge (eV): "
      f"{box_small:.4f}, {box_large:.4f}")
print("OK")
```

It prints:

```
random matrices tested: 300
CHAIN (energies in units of t), end site lowered
  site change: -2  counting energy: -2
  levels before: [-1.4142 -0.      1.4142]
  levels after:  [-2.4812 -0.6889  1.1701]
  G_11 at counting energy (1/t): -3/4
  1 - delta*G_11: -1/2
  threshold site change: -4/3
  count change: 1  with spin: 2
CLUSTER inputs
  effective mass (electron masses, rough): 0.35
  site spacing (nm, rough): 0.33
  relative permittivity (rough): 10.0
  hopping t (eV): 0.9996
  sites: 512, box edge (nm): 2.64
  site disorder, standard deviation (eV): 0.15
  change of one site energy (eV): -5.0
  own disorder energy of that site (eV): 0.0199
  site energy before, after (eV): 6.017, 1.017
  density of one site per box (cm^-3): 5.43e+19
CLUSTER results
  lowest 4 levels before (eV): [-0.0007  0.5654  0.5732  0.5853]
  lowest 5 levels after (eV):  [-0.3851  0.0643  0.5666  0.5735  0.5854]
  highest level before, after (eV): 12.004, 11.999
  E = -0.2 eV: N before 0, after 1, G_jj = -0.2161 1/eV, 1-delta*G_jj = -0.0803
  E = 2.0 eV: N before 31, after 31, G_jj = 0.5090 1/eV, 1-delta*G_jj = 3.5452
  E = 6.0 eV: N before 255, after 255, G_jj = 14.8673 1/eV, 1-delta*G_jj = 75.3363
  threshold site change at -0.2 eV (eV): -4.628
  largest count change at any energy: 1
  total width where count changes (eV): 5.000000
  trap-state weight on the changed site: 0.578
  4 sites lowered by 3.0 eV: 0 levels below -0.2 eV
  4 sites lowered by 4.7 eV: 3 levels below -0.2 eV
  4 sites lowered by 8.0 eV: 4 levels below -0.2 eV
NEGLECTED EFFECTS
  Coulomb shift at nearest neighbour (eV): 0.436
  lowest level with Coulomb tail (eV): -0.529
  count change at -0.2 eV with Coulomb tail: 1
  largest count change with Coulomb tail (mostly its mean shift in this box): 50
  lowest level, site bonds 20% weaker (eV): -0.115
  count change range, weaker bonds: 0 to 1
  two-electron repulsion, intersite part (eV): 0.193
  kT at 300 K (eV): 0.02585
  thermal count change, mu = -0.2 eV, no spin: 0.9988
  clean trap level, box of 8 and of 32 sites per edge (eV): -0.4090, -0.4018
OK
```
